# When antisite bridges connect: the percolation threshold in a B2 alloy

In an ordered B2 alloy AB that is rich in A, a vacancy can move by using A atoms on the B sublattice as stepping stones. This is the antistructure-bridge mechanism. With fixed stepping stones, it carries atoms over long distances only if the stones form a connected network without end. The derivation below turns this condition into a composition

$$x_c=\frac{1+p_c}{2},$$

where $x_c$ is the atomic fraction of A at the threshold and $p_c$ is the site-percolation threshold of a simple cubic lattice with 26 neighbours per site. It also proves a lower and an upper bound on $p_c$. The illustration is a model wiring film with the composition of Ni-rich NiAl, where A is Ni and B is Al.

## 1. Premises and conventions

Lengths are measured in units of the cubic lattice parameter $a$ unless $a$ is written out. The B sublattice consists of the points $\mathbf n=(n_1,n_2,n_3)$ with integer components. The A sublattice consists of the points $\mathbf n+(\tfrac12,\tfrac12,\tfrac12)$. Each site has eight nearest neighbours, at $(\pm\tfrac12,\pm\tfrac12,\pm\tfrac12)$ from it, and all eight belong to the other sublattice.

The model rests on five premises.

1. The crystal is unbounded and has no grain boundaries or other extended defects.
2. The A sublattice holds A atoms and a few vacancies. The vacancies are left out of the composition count.
3. Each site of the B sublattice holds an A atom with probability $p$, independently of the other sites, and otherwise a B atom. An A atom on the B sublattice is called an antisite.
4. Atoms move only by jumping into a vacant nearest-neighbour site.
5. B atoms do not jump. This is the meaning of "frozen antisites" here: the set of B-sublattice sites open to A atoms is fixed.

**Composition.** A unit cell has one site of each sublattice. On average it therefore contains $1+p$ atoms of A and $1-p$ atoms of B, so that

$$x_A=\frac{1+p}{(1+p)+(1-p)}=\frac{1+p}{2},\qquad p=2x_A-1 .$$

The factor of two matters: an excess of one atomic percent of A above stoichiometry turns two percent of the B-sublattice sites into antisites.

## 2. One bridge

Put a vacancy on an A site. Its eight neighbours are B-sublattice sites. Those that hold B atoms are closed by premise 5. If one of them, at $\mathbf m$, holds an antisite atom, two jumps can follow:

1. The antisite atom jumps into the vacancy. The vacancy is now at $\mathbf m$.
2. An A atom from one of the eight A sites around $\mathbf m$ jumps into $\mathbf m$. The vacancy is now on that A site.

After the second jump, $\mathbf m$ again holds an A atom. The bridge has been restored, although the atom that forms it may be a different one. The vacancy has moved between two corners of the unit cube centred on $\mathbf m$. If the corners differ, its displacement has length $a$, $\sqrt2\,a$ or $\sqrt3\,a$.

An antisite thus opens the eight corners of its own cube to the vacancy. To leave this cube, the vacancy needs a second antisite whose cube has a corner in common with the first.

## 3. Which antisites are connected?

Let two distinct antisites lie at $\mathbf m$ and $\mathbf n$. They share an A-sublattice neighbour if there are corner vectors $\boldsymbol\sigma$ and $\boldsymbol\tau$, with components $\pm\tfrac12$, such that

$$\mathbf m+\boldsymbol\sigma=\mathbf n+\boldsymbol\tau
\quad\Longleftrightarrow\quad
\mathbf n-\mathbf m=\boldsymbol\sigma-\boldsymbol\tau .$$

Each component of $\boldsymbol\sigma-\boldsymbol\tau$ is $-1$, $0$ or $1$. Conversely, each of these values can be obtained independently in each component. The connected separations are therefore all vectors with components from $\{-1,0,1\}$ except the zero vector, which gives

$$z=3^3-1=26 .$$

A component $0$ arises in two ways and a component $\pm1$ in one way. This fixes the number of shared A sites:

| Type of separation | Example | Number of such neighbours | Shared A sites |
|---|---|---:|---:|
| face | $(1,0,0)$ | 6 | 4 |
| edge | $(1,1,0)$ | 12 | 2 |
| corner | $(1,1,1)$ | 8 | 1 |

One shared site is enough for the vacancy to pass. All 26 separations therefore count as links, whatever the number of shared sites.

The mapping is now complete. The antisites are the occupied sites of a simple cubic lattice, occupied independently with probability $p$, and links join occupied sites whose separation is one of the 26 vectors. A *cluster* is a set of antisites joined by such links, together with the A sites next to them. Since each antisite has eight A neighbours, a cluster has infinitely many sites exactly when it has infinitely many antisites.

The threshold $p_c$ is defined as the largest value such that no infinite cluster exists, with probability one, for any $p<p_c$. Adding antisites cannot break a link, so for $p>p_c$ an infinite cluster has positive probability. By Kolmogorov's zero–one law for independent sites, that probability is one.

## 4. Why finite clusters stop long-range diffusion

An A atom moves only between nearest-neighbour sites that are not held by B atoms. It therefore stays in the cluster in which it started, however many vacancies pass through. If it started on an A site without an adjacent antisite, it cannot move at all. The probability that all eight neighbours of an A site hold B atoms is

$$f_0=(1-p)^8 .$$

For an atom that belongs to a finite cluster, choose an antisite site $\mathbf m$ that is either its starting site or next to it. Let $R$ be the largest number of links needed to reach an antisite of the cluster from $\mathbf m$ by a shortest path. One link spans at most $\sqrt3\,a$, and an A site lies $\sqrt3\,a/2$ from its neighbouring antisite. Hence the displacement $\mathbf r$ of the atom satisfies, at all times,

$$|\mathbf r|\le \sqrt3\,a\,(R+1),\qquad
\langle r^2\rangle\le 3a^2\langle (R+1)^2\rangle .$$

The theorem of Menshikov and of Aizenman and Barsky applies to independent percolation on this periodic lattice. It states that for $p<p_c$ the probability of $R\ge N$ falls at least exponentially with $N$. The right-hand side is then finite and does not depend on time. The long-range tracer diffusion coefficient is

$$D=\lim_{t\to\infty}\frac{\langle r^2\rangle}{6t}=0\qquad (p<p_c).$$

For $p>p_c$ this confinement is lifted for the sites of the infinite cluster: a vacancy there has a connected path to sites at any distance. The threshold in composition follows from Section 1:

$$\boxed{x_c=\frac{1+p_c}{2}}$$

## 5. A lower bound on the threshold

The next step shows that few antisites cannot form an infinite cluster. The idea is to count possible shortest paths and compare their number with the probability that all their sites are occupied.

Start at an antisite at the origin. If its cluster is infinite, then for every $N$ it contains an antisite that is $N$ links away by a shortest path, because each site has a finite number of neighbours. In a shortest path, sites two links apart can neither coincide nor be linked directly. Two successive steps $\mathbf s$ and $\mathbf s'$ must therefore add up to a vector with at least one component $\pm2$. This requires at least one component in which $\mathbf s$ and $\mathbf s'$ are equal and nonzero.

Now count the allowed next steps for each type of preceding step. By symmetry, one example of each type is enough.

- **After $(1,0,0)$**, the first component of the next step must be $+1$, and the others are free. This allows 1 face step, 4 edge steps and 4 corner steps.
- **After $(1,1,0)$**, the first or the second component must be $+1$. This allows 2 face steps. Of the 12 edge steps, 5 have no $+1$ in these two components, so 7 remain. Of the 8 corner steps, 2 are excluded, so 6 remain.
- **After $(1,1,1)$**, at least one component must be $+1$. This allows 3 face steps, $12-3=9$ edge steps and $8-1=7$ corner steps.

With rows for the preceding type and columns for the next type, in the order face, edge, corner, the counts form the matrix

$$M=\begin{pmatrix}1&4&4\\2&7&6\\3&9&7\end{pmatrix}.$$

The first step can be of 6, 12 or 8 kinds. The number of step sequences of length $N$ that pass the test is therefore

$$c_N=\begin{pmatrix}6&12&8\end{pmatrix}M^{N-1}\begin{pmatrix}1\\1\\1\end{pmatrix}\qquad(N\ge1).$$

The test looks only at successive pairs of steps, so $c_N$ may include sequences that are not shortest paths. It is thus an upper bound on the number of shortest paths.

The sites of a shortest path are distinct. Given the antisite at the origin, the other $N$ sites are all occupied with probability $p^N$. The probability that the cluster reaches distance $N$ is therefore at most $c_Np^N$.

All entries of $M$ are positive. By the Perron–Frobenius theorem, $c_N$ grows no faster than a constant times $\lambda^N$, where $\lambda$ is the largest eigenvalue. The characteristic equation is

$$\lambda^3-15\lambda^2-11\lambda+1=0,$$

and its largest root is $\lambda=$ 15.70. If $p\lambda<1$, then $c_Np^N\to0$ and an infinite cluster has probability zero. Hence

$$p_c\ge\frac1\lambda ,$$

with $1/\lambda=$ 0.0637.

**A bound on the cluster size.** The same count limits the mean number $S$ of antisites in the cluster of a given antisite. Each antisite at distance $N$ is reached by at least one shortest path, so the mean number at that distance is at most $c_Np^N$. Including the starting antisite and summing the matrix geometric series gives, for $p\lambda<1$,

$$S\le 1+p\begin{pmatrix}6&12&8\end{pmatrix}(1-pM)^{-1}\begin{pmatrix}1\\1\\1\end{pmatrix}
=\frac{1+11p-15p^2-p^3}{1-15p-11p^2+p^3}.$$

The denominator vanishes at $p=1/\lambda$, where the bound ceases to limit the cluster size.

## 6. An upper bound on the threshold

The opposite bound comes from building a cluster column by column. Group the B-sublattice sites into vertical columns $(n_1,n_2)$. Call two columns adjacent if their horizontal separation is $\pm(1,0)$, $\pm(0,1)$ or $\pm(1,1)$. With six neighbours each, the columns form a triangular lattice in the sense of connectivity.

Begin with an antisite at height $h=0$ in one column and call this column open. Then repeat the following step:

1. Choose a column that has not been examined and is adjacent to an open column. Let $h$ be the height recorded for the open column.
2. Examine the three sites at heights $h-1$, $h$ and $h+1$ in the chosen column.
3. If at least one is an antisite, call the column open and record the height of one such antisite. Otherwise call the column closed.

Each of the three sites differs from the recorded antisite by components from $\{-1,0,1\}$. Any antisite found is therefore linked to the cluster. A column is examined once, so its three sites are independent of everything found before. It becomes open with probability

$$q=1-(1-p)^3 .$$

The open columns thus grow like a cluster of independent site percolation on the triangular lattice with occupation probability $q$. Kesten's theorem places the threshold of that lattice at $q=\tfrac12$. For $q>\tfrac12$ the set of open columns is infinite with positive probability, and so is the antisite cluster. Solving $1-(1-p)^3=\tfrac12$ gives

$$p_c\le1-2^{-1/3},$$

which equals 0.206.

Together, the two bounds place the threshold composition between 53.2 and 60.3 at% A. This statement needs no numerical value of $p_c$.

## 7. From the bounds to a number

To place the threshold inside this interval, the model takes the assumed value $p_c=$ 0.0976 for site percolation on the simple cubic lattice with 26 neighbours. This number is an input; the derivation above supplies the bounds that it must satisfy, and it does so.

An antisite has on average $26p$ linked antisites. At the assumed threshold this number is

$$z\,p_c=26\,p_c,$$

or 2.54. The composition formula then gives $x_c=$ 0.549, that is, 54.9 at% A.

## 8. Numerical illustration: a Ni-rich NiAl wiring film

Consider a model film with the composition of Ni-rich NiAl, between 53 and 60 at% Ni. Premises 1 to 5 are applied to it: the excess Ni atoms are randomly placed antisites on the Al sublattice, and Al atoms do not jump. The results below belong to this model.

For 53 at% Ni, the antisite fraction is

$$p=2x_{\mathrm{Ni}}-1,$$

which gives 0.0600. This lies below the proven lower bound $1/\lambda$, so the absence of long-range diffusion does not depend on the assumed $p_c$. The bound of Section 5 limits the mean number of antisites in the cluster of a given antisite to at most 26.5.

The same formulas give the following table. The last column compares $p$ with the assumed $p_c$.

| Ni content (at%) | Antisite fraction $p$ | Mean linked antisites $26p$ | Ni sites without a bridge, $f_0$ | Bridge network |
|---:|---:|---:|---:|---|
| 53 | 0.0600 | 1.56 | 0.610 | finite clusters |
| 54 | 0.0800 | 2.08 | 0.513 | finite clusters |
| 55 | 0.100 | 2.60 | 0.430 | infinite cluster |
| 60 | 0.200 | 5.20 | 0.168 | infinite cluster |

The change occurs at 54.9 at% Ni. Below this composition, a vacancy can shuttle Ni atoms within a cluster, but the mechanism gives no long-range Ni diffusion in the model film. Above it, an unbounded network of bridges exists.